The temperature of minimum on-resistance in a SiC MOSFET

**A special case**

Let a transistor have two resistances in series. One falls as 1/T and the other rises as T, where T is absolute temperature. With θ = T/T0, where T0 is a reference temperature, and with Rc0 and Rd0 the two values at T0,

R = Rc0/θ + Rd0 θ.

Completing a square gives

R = [√(Rc0/θ) − √(Rd0 θ)]² + 2√(Rc0 Rd0).

The square is never negative, and it vanishes when Rc0/θ = Rd0 θ, that is, at θ = √(Rc0/Rd0). This is the minimum, and there the two resistances are equal. That equality is special to equal exponents. In general the slopes balance, not the resistances.

**Setting and assumptions**

A vertical silicon-carbide MOSFET carries current along a surface channel and then down through a lightly doped drift layer. All resistances here are specific resistances, meaning resistance times device area, in mΩ cm². T is the junction temperature.

In the drift layer, lattice vibrations scatter electrons more strongly as T rises, so the mobility falls. In the channel, charge trapped at the oxide interface both removes mobile electrons and scatters the rest. Both effects can weaken on heating, and the effective channel mobility then rises. I take

channel mobility ∝ θ^a,  drift mobility ∝ θ^(−b),  a > 0, b > 0.

These are empirical laws for a limited range of temperature. Gate voltage and threshold voltage are held fixed, and the drain voltage is small.

**Lemma 1 (the two resistances).** Let L be the channel length, w the surface width served by one channel, μ the channel mobility at T0, Cox the oxide capacitance per area, and Vov = Vg − Vth the gate voltage above threshold. Let the drift layer have thickness d, electron density N and mobility μd at T0, and let the current fill its whole area uniformly. Then at small current

Rc0 = L w/(μ Cox Vov),  Rd0 = d/(q N μd).

Proof. Where the channel potential is v, the mobile charge per area is Cox(Vov − v). The current per unit channel width is J w, with J the current per device area, so

J w = μ Cox (Vov − v) dv/dy.

Integrate along the channel from y = 0 to L, while v goes from 0 to the channel voltage V:

J w L = μ Cox (Vov V − V²/2).

Divide by μ Cox and use the definition of Rc0, which gives w L/(μ Cox) = Rc0 Vov:

J Rc0 Vov = Vov V − V²/2.

The root that vanishes with J is V = Vov(1 − s), with s = √(1 − 2J Rc0/Vov). Since (1 − s)(1 + s) = 2J Rc0/Vov,

V = 2J Rc0/(1 + s).

As J → 0, s → 1 and V/J → Rc0. The drift layer has resistivity 1/(q N μd), and multiplying by d gives Rd0. ∎

Each resistance is inversely proportional to its mobility. Adding a temperature-independent series part Rs gives the model

R(T) = Rc + Rd + Rs,  Rc = Rc0 θ^(−a),  Rd = Rd0 θ^b.

**Theorem.** If a, b, Rc0 and Rd0 are positive, R(T) has one minimum over T > 0 and no other stationary point. It lies at

T* = T0 [a Rc0/(b Rd0)]^(1/(a+b)).

The minimum value Rmin satisfies

Rmin − Rs = (a + b)(Rc0/b)^(b/(a+b)) (Rd0/a)^(a/(a+b)).

Proof. Put u = ln θ, which increases with T, so minima in u and in T coincide. Then Rc = Rc0 e^(−au) and Rd = Rd0 e^(bu), and

dR/du = −a Rc + b Rd,
d²R/du² = a² Rc + b² Rd > 0.

The slope therefore increases steadily. It tends to −∞ as u → −∞, where Rc diverges, and to +∞ as u → +∞, where Rd diverges. It crosses zero once, from negative to positive, which is a minimum. At the crossing

a Rc(T*) = b Rd(T*).

Writing out the powers, a Rc0 θ^(−a) = b Rd0 θ^b, so θ^(a+b) = a Rc0/(b Rd0), which gives T*.

For the value, the balance gives Rd = (a/b)Rc at T*, so

Rmin − Rs = Rc(T*)(a + b)/b.

Inserting θ at the minimum,

Rc(T*) = Rc0 [b Rd0/(a Rc0)]^(a/(a+b)) = Rc0^(b/(a+b)) Rd0^(a/(a+b)) (b/a)^(a/(a+b)).

On multiplying by (a + b)/b, the power of b becomes a/(a+b) − 1 = −b/(a+b). Grouping b with Rc0 and a with Rd0 gives the stated form. ∎

**Remarks on the result**

The constant Rs does not move the minimum, because it has no slope. It does make the relative variation of R smaller.

The choice of T0 is immaterial. Raising T* to the power a + b gives

T*^(a+b) = a (Rc0 T0^a)/[b (Rd0 T0^(−b))],

and each bracket is the temperature-independent coefficient of its power law.

The minimum lies above T0 if a Rc0 > b Rd0 and below it if a Rc0 < b Rd0. With all else fixed, a thicker drift layer has a larger Rd0 and so a lower T*.

If a < 0, both resistances rise with T and there is no minimum. If a = 0, the channel resistance is constant and there is again no minimum. The theorem also loses its practical meaning if T* falls outside the range where the power laws hold.

Below T*, heating lowers R. If two like devices in parallel are both below T*, the hotter one has the smaller resistance and takes more current at their common voltage. Above T* it takes less.

**Lemma 2 (shape and width).** Let x = ln(T/T*). Then

R − Rs = (Rmin − Rs)[b e^(−ax) + a e^(bx)]/(a + b).

For a small fractional rise ε above Rmin, the minimum extends to

x ≈ ±√{2ε Rmin/[ab(Rmin − Rs)]}.

Proof. From the balance, Rc(T*) = (Rmin − Rs) b/(a+b) and Rd(T*) = (Rmin − Rs) a/(a+b). Away from T* these are multiplied by e^(−ax) and e^(bx), which proves the first formula. Expand the exponentials to second order. The linear terms −abx and +abx cancel, and the quadratic terms add to (ba² + ab²)x²/2 = ab(a + b)x²/2. Hence

R − Rmin ≈ ½ ab(Rmin − Rs) x².

Setting the left side equal to ε Rmin gives the width. ∎

The curvature in u at the minimum is thus K = ab(Rmin − Rs).

**Lemma 3 (gate bias and exponents).** With the exponents and all other parameters fixed, T* ∝ Vov^(−1/(a+b)). With Rc0 and Rd0 fixed and u* = ln(T*/T0),

∂u*/∂a = (1/a − u*)/(a + b),
∂u*/∂b = −(1/b + u*)/(a + b).

Proof. Lemma 1 gives Rc0 ∝ 1/Vov, and the theorem gives T* ∝ Rc0^(1/(a+b)). For the exponents, take the logarithm of the theorem:

(a + b)u* = ln a − ln b + ln(Rc0/Rd0).

Differentiating with respect to a gives u* + (a + b)∂u*/∂a = 1/a. Differentiating with respect to b gives u* + (a + b)∂u*/∂b = −1/b. Solve each for the derivative. ∎

Bias instability enters here. Electrons trapped under long positive gate bias raise Vth and lower Vov. The channel then takes a larger share of the resistance, and T* rises.

**Lemma 4 (small omitted resistances).** Add a smooth resistance η ΔR(T), with η small. To first order in η the minimum moves by

δu = −η (dΔR/du)/K, evaluated at T*.

Proof. At the new minimum R′(u* + δu) + η ΔR′(u* + δu) = 0, where primes denote d/du. Since R′(u*) = 0 and R″(u*) = K, the first-order terms are K δu + η ΔR′(u*) = 0. The terms left out are of order η². ∎

To first order, what matters is the slope of the omitted part, not its size.

**Worked example**

The parameters are rough typical values for a planar 4H-SiC MOSFET of the 1200 V class: L = 0.6 µm, w = 4.5 µm, a 50 nm oxide with Cox = 6.906×10⁻⁸ F/cm², Vg = 18 V and Vth = 3 V. At T0 = 300 K the channel mobility is 15 cm²/Vs. The drift layer is 10 µm thick, doped to 8×10¹⁵ cm⁻³, with mobility 900 cm²/Vs. The exponents are a = 1 and b = 2.4, and Rs = 0.2 mΩ cm².

Lemma 1 gives, with lengths in cm,

Rc0 = (0.6×10⁻⁴)(4.5×10⁻⁴)/(15 × 6.906×10⁻⁸ × 15) = 1.738 mΩ cm²,
Rd0 = 10⁻³/(q × 8×10¹⁵ × 900) = 0.867 mΩ cm².

Then a Rc0/(b Rd0) = 1.738/(2.4 × 0.867) = 0.835, and

T* = 300 K × 0.835^(1/3.4) = 285 K, or 11 °C.

There the channel contributes 1.832 and the drift layer 0.763 mΩ cm². Their ratio is 2.4 = b/a, as the balance requires. With Rs, Rmin = 2.795 mΩ cm².

The minimum is shallow. For a rise of 1%, K = 2.4 × 2.595 = 6.23 mΩ cm², and Lemma 2 gives

x ≈ √(2 × 0.01 × 2.795/6.23) = 0.095,

or about 27 K on either side. The full model stays within 1% of its minimum from 258 to 312 K. At 175 °C it gives 3.63 mΩ cm², 30% above the minimum; at −40 °C it is 4% above.

Reducing the gate voltage to 15 V lowers Vov from 15 to 12 V and raises T* to 285 × (15/12)^(1/3.4) ≈ 304 K. This keeps the channel mobility and a fixed. In real SiC channels both can change with gate voltage; a mobility varying as √Vov, for example, would give 314 K. A threshold shift of +1 V at 18 V gate voltage raises T* by about 6 K, to 290 K. At the old T* it raises the resistance from 2.795 to 2.926 mΩ cm², or 4.7%. Because the minimum is so flat, this change in resistance is a clearer sign of the threshold shift than the movement of T*.

**What the model omits**

Five effects were added one at a time at full strength, and the minimum was located numerically. Their parameters are assumed, rough values.

- Threshold drift of −6 mV/K: Vov grows on heating, so the channel resistance falls faster. T* moves by +10 K. Release of trapped charge is one cause of this drift, so it adds to the exponent a only if a was extracted with the threshold drift taken out.
- Incomplete donor ionization, with levels at 0.06 and 0.11 eV on two equally populated lattice sites: about 96% of donors are ionized at T*. Heating frees more electrons and offsets part of the loss of drift mobility. T* moves by +4 K. Both figures depend on the levels: 0.052 and 0.092 eV give 98% and +2 K, while 0.061 and 0.126 eV give 93% and +8 K.
- Resistance of the JFET region, the neck between neighbouring cells: 0.2 mΩ cm² at T0, rising as θ^b. T* moves by −17 K.
- Substrate resistance proportional to T instead of constant: T* moves by −8.5 K.
- Finite channel voltage at 200 A/cm²: V is 0.352 V at T0. Expanding Lemma 1 gives V/J ≈ Rc[1 + J Rc/(2Vov)]. The added term varies as Rc² and falls on heating. T* moves by +2 K.

For the JFET region, Lemma 4 predicts −19 K instead of −17 K; the difference comes mainly from the second-order term. Adding the five extra resistances to R, each computed separately, and locating the minimum gives T* = 276 K. Coupling between the effects is left out of this sum and changes it by about 1 K. The omitted effects matter more at high temperature: with all five included, the resistance at 175 °C is nearly 40% above its minimum, instead of 30%. The modest net shift comes from partial cancellation among these assumed values and need not hold in another design. Current spreading from the neck into the drift layer is also left out. It raises the effective Rd0 and so lowers T*. An increase of 20%, for example, would bring the T* of the basic model from 285 to 270 K.

The exponents are uncertain too. At fixed Rc0 and Rd0, changing a from 0.7 to 1.3 moves T* from 252 to 307 K, while changing b from 2.0 to 2.7 moves it from 300 to 277 K. The drift mobility also depends on direction. The value used is meant for vertical current; if it were 1.2 times lower, T* would be 270 K.

**Operating limits of the example**

In the fully depleted drift layer the field falls linearly with depth at the rate qN/εs, where εs is the permittivity of SiC, taken as 10 times that of vacuum. The area under the field profile is the blocked voltage VB, so the peak field is

Epeak = VB/d + qNd/(2εs) = 1.92 MV/cm at 1200 V.

This is 0.80 of an assumed critical field of 2.4 MV/cm. The estimate is one-dimensional and leaves out field crowding at corners and edges.

With the device on, taking the whole gate voltage across the oxide gives a field of 18 V/50 nm = 3.6 MV/cm. The oxide field in the blocking state, above the neck between cells, can be larger and is not estimated here. For a barrier Φ = 2.7 eV, a tunnelling mass m of 0.42 electron masses and field F, the semiclassical exponent is

(2/ħ)∫√[2m(Φ − qFy)] dy = 4√(2m) Φ^(3/2)/(3ħqF) = 54.6,

with y running from 0 to Φ/(qF). With an assumed 10¹⁴ attempts per second for each channel electron, the current is of order 10⁻¹⁶ A/cm², negligible beside 200 A/cm². This takes the electrons at the band edge. Confinement raises the lowest subband by roughly 0.2 to 0.3 eV, which lowers the barrier and lifts the estimate to about 10⁻¹⁴ to 10⁻¹² A/cm², still negligible. The estimate covers direct passage through an ideal barrier. It does not cover trapping near the interface, which causes the threshold shift.

The gate induces 6.5×10¹² electrons per cm². If all were mobile and in one subband with three equivalent valleys, the Fermi level would lie 0.44 kT below the subband edge at T*, so the channel is at the border of degeneracy. The empirical mobility law has to absorb this.

**Comparison with real devices**

Planar SiC MOSFETs of this class can show a shallow resistance minimum not far from room temperature, at a position that depends on cell design and gate drive. The example lies in that region, with a channel mobility and total resistance of ordinary size for such devices. Real devices need not follow one fixed power law for each part. Taken one at a time, the exponent ranges and omitted effects above move T* by amounts from a few kelvin to about 30 K. Together they can move it further: a = 1.3 with b = 2.0 gives +40 K, and a = 0.7 with b = 2.7 gives −37 K. The ratio Rc0/Rd0 matters as well: doubling the channel mobility alone would divide T* by 2^(1/3.4) = 1.23 and bring it to about 232 K. The computed 285 K is therefore a property of the stated parameters, not a prediction for a given device. The numerical output below gives most of the individual values.

Values computed for the example and the checks

```
reference temperature T0: 300 K
exponents a, b: 1.0, 2.4
channel length, width per channel: 0.6, 4.5 um
oxide thickness: 50 nm
oxide capacitance: 6.906e-08 F/cm2
gate, threshold voltage: 18, 3 V
channel, drift mobility at T0: 15, 900 cm2/Vs
drift thickness: 10 um; doping: 8.0e+15 cm^-3
channel resistance at T0: 1.738 mohm cm2
drift resistance at T0: 0.867 mohm cm2
constant series resistance: 0.200 mohm cm2
ratio a Rc0/(b Rd0): 0.8352
T* from formula: 284.52 K = 11.37 C
T* from numerical minimum: 284.52 K
channel, drift at T*: 1.832, 0.763 mohm cm2
minimum resistance: 2.795 mohm cm2
total resistance at T0: 2.804 mohm cm2
R at 233.15 K: 2.909 mohm cm2, 1.041 of minimum
R at 448.15 K: 3.634 mohm cm2, 1.300 of minimum
within 1% of minimum: 258.3 to 312.1 K
estimated half-width for 1%: 27.0 K
T* at 15 V gate: 303.8 K
T* after +1 V threshold shift: 290.4 K
R at old T* after that shift: 2.926 mohm cm2
d ln T*/da, d ln T*/db: 0.310, -0.107
T* if a = 0.7: 252.3 K
T* if a = 1.3: 306.7 K
T* if b = 2.0: 300.2 K
T* if b = 2.7: 276.8 K
assumed threshold drift: -6 mV/K
assumed donor levels: 0.06, 0.11 eV
assumed JFET resistance at T0: 0.20 mohm cm2
ionized donor fraction at T*: 0.958
current density, channel drop at T0: 200 A/cm2, 0.352 V
shift of T*: full numerical, first-order
  threshold drift: +9.7 K, +10.2 K
  donor ionization: +4.3 K, +4.6 K
  JFET region: -16.9 K, -19.3 K
  substrate ~ T: -8.5 K, -8.7 K
  channel voltage: +2.1 K, +2.1 K
T* with these five effects together: 276.0 K
T* if drift mobility is 1.2 times lower: 269.7 K
peak field at 1200 V: 1.92 MV/cm
assumed critical field: 2.4 MV/cm; peak/critical: 0.80
largest oxide field: 3.60 MV/cm
assumed oxide barrier, mass: 2.7 eV, 0.42 m0
tunnelling exponent: 54.6
assumed attempt rate: 1e+14 per s
tunnelling current estimate: 2e-16 A/cm2
gate-induced sheet density: 6.47e+12 cm^-2
channel (Fermi level - subband edge)/kT at T*: -0.44
```
